**Nagai tilt of a coherent epilayer on a miscut substrate**

The program tests tan α = [(c − a_s)/a_s] tan φ, where α is the tilt of the layer (001) planes, φ the miscut, a_s the substrate lattice parameter and c the layer's perpendicular lattice parameter. It relaxes a spring lattice with real surface steps and asserts that the slope of its atomic planes agrees with the formula up to a correction of order φ². The deviation is 0.47 % for terraces of 12 atoms and 0.12 % for terraces of 24. For 200 random finite deformations it asserts the exact form of the law, in which c is the layer repeat measured along substrate [001]. It also solves the Bragg condition numerically and asserts that half the difference of the two Bragg-angle separations, for the beam pointing downhill and uphill, equals the tilt. Interference between layer and substrate, which shifts the observed maxima of a thin layer, is left out. For a PbTe layer with rough material values, 0.2 % misfit and 4° miscut, the tilt is 33 arcsec. The output also sizes neglected effects: one-signed dislocations with Burgers vectors at 45° to the interface, relieving 1 % of the misfit, would change the tilt by about 4 arcsec.

## Verification by program

```python
# RESULT UNDER TEST (Nagai tilt): the (001) planes of a coherent layer on a miscut
# substrate are tilted by alpha, tan(alpha) = (c - a_s)/a_s * tan(phi).
# phi: miscut; a_s: substrate lattice parameter; c: layer repeat along substrate [001].
# alpha > 0: layer plane normal leans uphill, away from the surface normal n.
# f = (a_L - a_s)/a_s: misfit of the relaxed layer; b: coherent deformation F = I + b n^T.
import numpy as np
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq

ARCSEC = np.degrees(1.0) * 3600.0


def stiffness(c11, c12, c44, dim):
    """Cubic stiffness tensor in the crystal axes."""
    C = np.zeros((dim,) * 4)
    for i in range(dim):
        for j in range(dim):
            C[i, i, j, j] = c11 if i == j else c12
            if i != j:
                C[i, j, i, j] = C[i, j, j, i] = c44
    return C


def traction_free_b(C, n, f):
    """Vector b for which the surface with normal n carries no traction."""
    gamma = np.einsum('ikjl,k,l->ij', C, n, n)
    return np.linalg.solve(gamma, f * np.einsum('ikll,k->i', C, n))


def relax_lattice(N, film, sub, k1, k2, f, drop):
    """Relax a square spring lattice (spacing 1) with one step down per N columns.
    Atom (i+N, j) is the periodic image of (i, j+drop); drop=0 is a flat surface."""
    total = film + sub
    rows, cols, vals, stiff, stretch = [], [], [], [], []
    count = 0
    for j in range(-2, total):
        for i in range(N):
            for dx, dy in ((1, 0), (0, 1), (1, 1), (1, -1)):
                i2, j2 = i + dx, j + dy
                if i2 >= N:
                    i2, j2 = i2 - N, j2 + drop
                if j2 >= total or (j < 0 and j2 < 0):
                    continue
                length = np.hypot(dx, dy)
                for ii, jj, sign in ((i, j, -1.0), (i2, j2, 1.0)):
                    if jj >= 0:                      # atoms below row 0 are fixed
                        for axis, d in enumerate((dx, dy)):
                            if d:
                                rows.append(count)
                                cols.append(2 * (jj * N + ii) + axis)
                                vals.append(sign * d / length)
                share = 0.5 * ((j >= sub) + (j2 >= sub))
                stretch.append(share * f * length)
                stiff.append(k1 if dx * dy == 0 else k2)
                count += 1
    B = coo_matrix((vals, (rows, cols)), shape=(count, 2 * N * total)).tocsr()
    K = (B.T @ diags(stiff) @ B).tocsc()
    u = spsolve(K, B.T @ (np.array(stiff) * np.array(stretch)))
    return u.reshape(total, N, 2)


def plane_slope(u, N, first, periods):
    """Least-squares slope of one atomic plane followed across many steps."""
    i = np.arange(N * periods)
    disp = u[first + i // N, i % N]
    return np.polyfit(i + disp[:, 0], disp[:, 1], 1)[0]


# ---- 1. Stepped spring lattice, relaxed by its own forces ----
k1, k2, f_test, sub = 1.0, 0.8, 0.01, 40
C2 = stiffness(k1 + k2, k2, k2, 2)
flat = relax_lattice(4, 80, sub, k1, k2, f_test, 0)
perp_flat = (flat[sub + 50, 0, 1] - flat[sub + 30, 0, 1]) / 20
assert abs(perp_flat / (f_test * (1 + k2 / (k1 + k2))) - 1) < 1e-6
slopes, deviations = {}, {}
for N in (12, 24):
    u = relax_lattice(N, 80, sub, k1, k2, f_test, 1)
    phi_t = np.arctan(1 / N)
    n2 = np.array([np.sin(phi_t), np.cos(phi_t)])
    b2 = traction_free_b(C2, n2, f_test)
    slopes[N] = plane_slope(u, N, sub + 30, 20)
    full = b2[1] * n2[0] / (1 + b2[0] * n2[0])
    assert abs(slopes[N] / full - 1) < 3e-4
    deviations[N] = slopes[N] / (perp_flat / N) - 1
    assert abs(deviations[N]) < 1.0 / N**2           # Nagai formula, error O(phi^2)
    assert abs(plane_slope(u, N, 5, 10)) < 1e-3 * slopes[N]   # substrate not tilted
    row_tilt = np.mean(u[sub + 41, :, 0] - u[sub + 40, :, 0])
    assert abs(row_tilt / (b2[0] * n2[1]) - 1) < 1e-2
    ripple = []
    for j in (sub + 1, sub + 40):
        smooth = b2[1] * (n2[0] * np.arange(N) + n2[1] * j)
        ripple.append(np.std(u[j, :, 1] - smooth))
    assert ripple[1] < 0.02 * ripple[0]              # step distortion is small at mid-film
dev_ratio = deviations[12] / deviations[24]
assert 3.7 < dev_ratio < 4.3
thicker = relax_lattice(24, 110, sub, k1, k2, f_test, 1)
shift = plane_slope(thicker, 24, sub + 45, 20) / slopes[24] - 1
assert abs(shift) < 3e-4

# ---- 2. Exact geometry for random finite deformations in three dimensions ----
rng = np.random.default_rng(3)
worst = 0.0
for _ in range(200):
    phi_r, azimuth = rng.uniform(0.02, 0.6), rng.uniform(0, 2 * np.pi)
    m = np.array([np.cos(azimuth), np.sin(azimuth), 0.0])
    n = np.sin(phi_r) * m + np.cos(phi_r) * np.array([0, 0, 1.0])
    F = np.eye(3) + np.outer(rng.uniform(-0.2, 0.2, 3), n)
    normal = np.cross(F[:, 0], F[:, 1])              # normal of deformed (001) plane
    c_v = normal @ F[:, 2] / normal[2]               # intercept along substrate [001]
    tan_alpha = -(normal @ m) / normal[2]
    sideways = normal @ np.cross([0, 0, 1.0], m)
    worst = max(worst, abs(tan_alpha - (c_v - 1) * np.tan(phi_r)), abs(sideways))
assert worst < 1e-12

# ---- 3. Worked example: thin PbTe layer, rough typical material values ----
a_L, c11, c12, c44 = 0.65, 110.0, 8.0, 13.0          # nm, GPa, GPa, GPa
f, miscut_deg, film_nm = 0.002, 4.0, 35.0
wavelength, order = 0.15406, 8                       # nm, reflection 00(order)
phi = np.radians(miscut_deg)
a_s = a_L / (1 + f)
c = a_L + 2 * c12 / c11 * (a_L - a_s)
perp = (c - a_s) / a_s
alpha = np.arctan(perp * np.tan(phi))
step = a_s / 2
terrace = step / np.tan(phi)
C3 = stiffness(c11, c12, c44, 3)


def full_deformation(angle):
    n = np.array([np.sin(angle), 0, np.cos(angle)])
    b = traction_free_b(C3, n, f)
    G = np.linalg.inv(np.eye(3) + np.outer(b, n)).T @ np.array([0, 0, order / a_s])
    return b, G, np.arctan2(-G[0], G[2])


b, G_layer, alpha_full = full_deformation(phi)
error_4 = alpha_full / alpha - 1
half = phi / 2
error_2 = full_deformation(half)[2] / np.arctan(perp * np.tan(half)) - 1
assert abs(error_4) < 0.01 and 3.7 < error_4 / error_2 < 4.3
row_lean = np.arctan2(b[0] * np.cos(phi), 1 + b[2] * np.cos(phi))
row_leading = phi * perp * (c11 - c12 - c44) / c44
assert abs(row_lean / row_leading - 1) < 0.05        # leading order in phi and perp

# Bragg angles from |k+G| = |k|, beam downhill (+1), uphill (-1); no interference
G_sub = np.array([0, 0, order / a_s])


def peak_angle(G, direction):
    guess = np.arcsin(wavelength * np.linalg.norm(G) / 2)

    def condition(w):
        k = np.array([direction * np.cos(w), 0, -np.sin(w)]) / wavelength
        return 2 * k @ G + G @ G
    return brentq(condition, guess - 0.1, guess + 0.1, xtol=1e-14)


sep_down = peak_angle(G_sub, 1) - peak_angle(G_layer, 1)
sep_up = peak_angle(G_sub, -1) - peak_angle(G_layer, -1)
measured = (sep_down - sep_up) / 2
assert abs(measured - alpha_full) < 1e-10
theta = peak_angle(G_sub, 1)
width = 0.89 * wavelength / (2 * film_nm * np.cos(theta))

# Sizes of neglected effects
biaxial = c11 + c12 - 2 * c12**2 / c11
poisson = c12 / (c11 + c12)
burgers = a_L / np.sqrt(2)
relief = burgers / np.sqrt(2)                        # in-plane part, b at 45 degrees


def critical_thickness(shear):
    scale = shear * burgers**2 / (4 * np.pi * (1 - poisson) * biaxial * f * relief)
    return brentq(lambda h: h - scale * (np.log(h / burgers) + 1), burgers * 1.01, 1e4)


h_soft = critical_thickness(c44)
h_stiff = critical_thickness((c11 - c12) / 2)
vertical = np.sqrt(burgers**2 - relief**2)
dislocation_tilt = 0.01 * f * vertical / relief      # one-signed, 1 % of misfit relieved
wafer_mm, beam_mm = 0.5, 1.0
bending = 6 * f * (film_nm * 1e-6) / wafer_mm**2 * beam_mm
expansion_difference, warming = 1e-6, 10.0           # 1/K (assumed), K
thermal = expansion_difference * warming / f

print("SPRING-LATTICE TEST (spacing 1, no unit)")
print(f"spring constants, nearest / diagonal: {k1:.1f} / {k2:.1f}")
print(f"test misfit: {f_test:.3f}")
print(f"perpendicular mismatch on flat substrate: {perp_flat:.6f}")
for N in (12, 24):
    print(f"terrace {N}: relaxed plane slope {slopes[N]:.4e}")
    print(f"terrace {N}: Nagai slope {perp_flat / N:.4e}")
    print(f"terrace {N}: relative deviation {100 * deviations[N]:.3f} %")
print(f"ratio of deviations on halving tan(phi): {dev_ratio:.2f}")
print(f"ripple mid-film / near interface, terrace 24: {ripple[1] / ripple[0]:.1e}")
print(f"slope shift, film 80 to 110 rows: {100 * shift:.5f} %")
print(f"largest error of exact geometry, 200 cases: {worst:.1e}")
print("PbTe LAYER (rough material values)")
print(f"layer lattice parameter, relaxed: {a_L:.2f} nm")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"misfit f: {100 * f:.2f} %")
print(f"miscut: {miscut_deg:.1f} deg")
print(f"film thickness: {film_nm:.0f} nm")
print(f"substrate lattice parameter: {a_s:.5f} nm")
print(f"strained layer parameter c: {c:.5f} nm")
print(f"perpendicular mismatch (c-a_s)/a_s: {100 * perp:.4f} %")
print(f"step height a_s/2: {step:.4f} nm")
print(f"terrace width L: {terrace:.3f} nm")
print(f"height mismatch per step: {1000 * (c - a_s) / 2:.3f} pm")
print(f"decay length L/(2 pi), if elastically isotropic: {terrace / (2 * np.pi):.2f} nm")
print(f"Nagai tilt: {np.degrees(alpha):.5f} deg = {alpha * ARCSEC:.2f} arcsec")
print(f"tilt with full elastic anisotropy: {alpha_full * ARCSEC:.2f} arcsec")
print(f"relative correction at full miscut: {100 * error_4:.3f} %")
print(f"relative correction at half miscut: {100 * error_2:.3f} %")
print(f"lean of [001] atom rows, downhill: {row_lean * ARCSEC:.1f} arcsec")
print(f"same, leading-order formula: {row_leading * ARCSEC:.1f} arcsec")
print(f"X-ray wavelength: {wavelength:.5f} nm; reflection 00{order}")
print(f"substrate Bragg angle: {np.degrees(theta):.2f} deg")
print(f"Bragg-angle separation, beam downhill: {sep_down * ARCSEC:.1f} arcsec")
print(f"Bragg-angle separation, beam uphill: {sep_up * ARCSEC:.1f} arcsec")
print(f"half difference: {measured * ARCSEC:.2f} arcsec")
print(f"layer peak width from thickness: {width * ARCSEC:.0f} arcsec")
print("NEGLECTED EFFECTS")
print(f"critical thickness, soft shear modulus: {h_soft:.0f} nm")
print(f"critical thickness, stiff shear modulus: {h_stiff:.0f} nm")
print(f"dislocation tilt, 1 % relief: {dislocation_tilt * ARCSEC:.2f} arcsec")
print(f"wafer thickness / beam width: {wafer_mm:.1f} / {beam_mm:.1f} mm")
print(f"wafer bending across beam: {bending * ARCSEC:.2f} arcsec")
print(f"assumed expansion difference: {expansion_difference:.0e} 1/K")
print(f"misfit change for {warming:.0f} K: {100 * thermal:.2f} % of f")
print("all tests passed")
```

It prints:

```
SPRING-LATTICE TEST (spacing 1, no unit)
spring constants, nearest / diagonal: 1.0 / 0.8
test misfit: 0.010
perpendicular mismatch on flat substrate: 0.014444
terrace 12: relaxed plane slope 1.1981e-03
terrace 12: Nagai slope 1.2037e-03
terrace 12: relative deviation -0.467 %
terrace 24: relaxed plane slope 6.0115e-04
terrace 24: Nagai slope 6.0185e-04
terrace 24: relative deviation -0.117 %
ratio of deviations on halving tan(phi): 4.01
ripple mid-film / near interface, terrace 24: 6.4e-04
slope shift, film 80 to 110 rows: 0.00013 %
largest error of exact geometry, 200 cases: 2.1e-16
PbTe LAYER (rough material values)
layer lattice parameter, relaxed: 0.65 nm
C11, C12, C44: 110, 8, 13 GPa
misfit f: 0.20 %
miscut: 4.0 deg
film thickness: 35 nm
substrate lattice parameter: 0.64870 nm
strained layer parameter c: 0.65019 nm
perpendicular mismatch (c-a_s)/a_s: 0.2291 %
step height a_s/2: 0.3244 nm
terrace width L: 4.638 nm
height mismatch per step: 0.743 pm
decay length L/(2 pi), if elastically isotropic: 0.74 nm
Nagai tilt: 0.00918 deg = 33.04 arcsec
tilt with full elastic anisotropy: 32.82 arcsec
relative correction at full miscut: -0.679 %
relative correction at half miscut: -0.174 %
lean of [001] atom rows, downhill: 217.1 arcsec
same, leading-order formula: 225.8 arcsec
X-ray wavelength: 0.15406 nm; reflection 008
substrate Bragg angle: 71.80 deg
Bragg-angle separation, beam downhill: 1442.2 arcsec
Bragg-angle separation, beam uphill: 1376.5 arcsec
half difference: 32.82 arcsec
layer peak width from thickness: 1293 arcsec
NEGLECTED EFFECTS
critical thickness, soft shear modulus: 14 nm
critical thickness, stiff shear modulus: 74 nm
dislocation tilt, 1 % relief: 4.13 arcsec
wafer thickness / beam width: 0.5 / 1.0 mm
wafer bending across beam: 0.35 arcsec
assumed expansion difference: 1e-06 1/K
misfit change for 10 K: 0.50 % of f
all tests passed
```
